# Excited-to-excited couplings and the spurious poles of adiabatic quadratic response

Two electrons in a spin singlet are described in a finite, real, orthonormal basis, with $\hbar=1$. A nuclear coordinate $R$ enters the Hamiltonian $H$ through the one-electron matrix $h(R)$ alone: the basis functions and the interaction are taken to be independent of $R$. "Exact" refers to the eigenstates $|k\rangle$ of $H$ in this basis, taken real and nondegenerate, with excitation energies $\omega_k=E_k-E_0$. For two different excited states define

$$\Omega=\omega_m-\omega_n,\qquad d_{mn}=\langle m|\partial_R n\rangle,\qquad V=\partial_R H .$$

Along a nuclear path $R(t)$, the amplitudes of a state $\sum_k\gamma_k|k\rangle$ obey $i\dot\gamma_m=E_m\gamma_m-i\dot R\sum_n d_{mn}\gamma_n$, so $d_{mn}$ drives the transitions between states.

## Problem 1. The exact coupling as a double residue

Express $d_{mn}$ through $V_{mn}$ and bound it. Then apply a weak probe $f(t)P$, where $P$ is a real one-electron operator with $P_{m0},P_{n0}\neq0$ and

$$f(t)=f_1e^{-i\omega t}+f_2e^{-i\omega' t}+\text{c.c.}$$

Find the part of $\langle V\rangle$ proportional to $f_1f_2^*$ that has poles at both $\omega=\omega_m$ and $\omega'=\omega_n$. Assume that $|\Omega|$ differs from every $\omega_k$.

**Solution.** Differentiating $H|n\rangle=E_n|n\rangle$ and projecting on $\langle m|$ gives

$$d_{mn}=-\frac{V_{mn}}{\Omega},\qquad |d_{mn}|\le\frac{\|V\|}{|\Omega|},\tag{1}$$

where $\|V\|$ is the largest modulus of an eigenvalue of $V$. The exact coupling is therefore finite as long as $m$ and $n$ stay apart.

With the phase $e^{-iE_0t}$ removed, the resonant first-order amplitudes of the two states are

$$a_m=-\frac{P_{m0}f_1e^{-i\omega t}}{\omega_m-\omega},\qquad a_n=-\frac{P_{n0}f_2e^{-i\omega' t}}{\omega_n-\omega'}.\tag{2}$$

> **Predict.** The second-order expectation value is $\langle\psi^{(1)}|V|\psi^{(1)}\rangle+2\,\mathrm{Re}\langle0|V|\psi^{(2)}\rangle$. Which term can hold both poles?

Each relevant term of $\psi^{(2)}$ has one first-order denominator and one denominator at the difference frequency, so it holds at most one of the two poles. The doubly singular part comes from the first term:

$$\langle V\rangle_{\text{double pole}}=V_{mn}\,a_ma_n^* .\tag{3}$$

We use (3) to define $V_{mn}$ in time-dependent density functional theory, and (1) to turn it into a coupling.

## Problem 2. The adiabatic response matrix

Both electrons occupy one Kohn–Sham orbital $c(t)$. An adiabatic functional assigns the energy $E=2c^\dagger hc+E_{\rm Hxc}$, where the Hartree-exchange-correlation part depends on the instantaneous density. With real ground-state orbitals, $\phi_0$ occupied and $\phi_a$ empty, fix the overall phase by writing

$$c=\sqrt{1-\tfrac12z^\dagger z}\;\phi_0+\frac1{\sqrt2}\sum_az_a\phi_a .$$

Find the equation of motion through second order, and solve its linear part for a stable ground state.

**Solution.** Up to a total time derivative, the Lagrangian $2ic^\dagger\dot c-E$ equals $iz^\dagger\dot z-E$. Hence $i\dot z=\partial E/\partial z^*$.

Collect $x=(z,z^*)$, let a bar exchange the two halves of such a vector, and put $\eta=\mathrm{diag}(1,-1)$ in the same block form. A dot product involves no complex conjugation. Expand

$$E=E_0+\tfrac12\bar x\cdot\Lambda x+\tfrac16T(x,x,x)+\dots,\qquad \Lambda=\begin{pmatrix}A&B\\B&A\end{pmatrix},$$

$$\langle V\rangle=V_0+v\cdot x+\tfrac12V_2(x,x)+\dots,\qquad \langle P\rangle=P_0+p\cdot x+\dots$$

Here $\Lambda$ is real and symmetric, and stability means that it is positive definite. The forms $T$ and $V_2$ are real, symmetric and multilinear. Invariance under $c\to c^*$ leaves them unchanged when all their arguments are barred, and gives $\bar v=v$ and $\bar p=p$. Apart from terms of order $fx$ and $x^3$,

$$i\eta\dot x=\Lambda x+\tfrac12\overline{T(\cdot,x,x)}+f(t)\,p ,\tag{4}$$

where $T(\cdot,x,x)$ is the vector left when one argument is kept open.

> **Predict.** At frequency $\nu$ the linear part involves the response matrix $M(\nu)=\Lambda-\nu\eta$. Where is it singular?

It is singular at the solutions of $\Lambda\xi_k=\omega_k\eta\xi_k$. From here on $\omega_k>0$ denotes these adiabatic excitation energies, and $\xi_k=(X_k,Y_k)$ is normalised by $\xi_k\cdot\eta\xi_k=1$. Each mode has a partner $\bar\xi_k$ with frequency $-\omega_k$ and norm $-1$. Since $\Lambda^{-1/2}\eta\Lambda^{-1/2}$ is real and symmetric, modes and partners form a real $\eta$-orthogonal basis. Then

$$M(\nu)^{-1}=\sum_k\left[\frac{\xi_k\xi_k^{T}}{\omega_k-\nu}+\frac{\bar\xi_k\bar\xi_k^{T}}{\omega_k+\nu}\right],\tag{5}$$

because this sum maps $M\xi_l=(\omega_l-\nu)\eta\xi_l$ back to $\xi_l$ and $M\bar\xi_l=-(\omega_l+\nu)\eta\bar\xi_l$ back to $\bar\xi_l$.

The first-order solution thus contains $a_m\xi_m+a_n^*\bar\xi_n$, with the amplitudes (2) and $P_{k0}=p\cdot\xi_k$.

## Problem 3. The adiabatic double residue

Find the coefficient of $a_ma_n^*$ in $\langle V\rangle$, and from it $d_{mn}$.

> **Predict.** Is it enough to insert the first-order solution into $V_2$?

**Solution.** That insertion gives $V_2(\bar\xi_n,\xi_m)$, but $v\cdot x$ contributes as well, through the second-order part of $x$.

The terms of order $fx$ omitted from (4) carry a single resonant denominator and drop out of the double residue. The term in $T$ carries both denominators and supplies the source

$$a_ma_n^*\,L,\qquad L=\overline{T(\cdot,\bar\xi_n,\xi_m)} .$$

This source oscillates at $\omega-\omega'$, which tends to $\Omega$ at the double pole. The doubly singular second-order solution is therefore $x^{(2)}=-a_ma_n^*\,M(\Omega)^{-1}L$. Comparison with (3) and (1) gives

$$\boxed{d_{mn}=-\frac1\Omega\Big[V_2(\bar\xi_n,\xi_m)-v\cdot M(\Omega)^{-1}L\Big]}\tag{6}$$

The second term is the orbital relaxation. It contains the inverse response matrix at the difference frequency $\omega_m-\omega_n$.

## Problem 4. The poles

Find the singularities of (6) at $\Omega\neq0$ and compare them with the exact theory.

**Solution.** Insert (5) and define

$$v_k=v\cdot\xi_k,\qquad T_k^-=T(\bar\xi_k,\bar\xi_n,\xi_m),\qquad T_k^+=T(\xi_k,\bar\xi_n,\xi_m).$$

The result is

$$d_{mn}=-\frac1\Omega\left[V_2(\bar\xi_n,\xi_m)-\sum_kv_k\left(\frac{T_k^-}{\omega_k-\Omega}+\frac{T_k^+}{\omega_k+\Omega}\right)\right].\tag{7}$$

> **Predict.** Does every coincidence $|\Omega|=\omega_k$ produce a divergence?

It does so provided the numerator is nonzero: $v_kT_k^-$ for $\Omega>0$, or $v_kT_k^+$ for $\Omega<0$. The beat between modes $m$ and $n$ then drives mode $k$ at resonance. If the displacement preserves a spatial symmetry of the ground state, $v_k$ vanishes unless mode $k$ is totally symmetric, and the other modes produce no pole.

The exact bound (1) involves the gap between $m$ and $n$ and no third excitation energy. It remains finite when that gap equals some $\omega_k$. The poles of (7) at $|\Omega|=\omega_k$ are therefore spurious.

## Problem 5. The pseudo-wavefunction coupling

Treat the mode vectors as state vectors with metric $\eta$, and define

$$d_{mn}^{\rm PW}=\xi_m\cdot\eta\,\partial_R\xi_n .$$

In this derivative the orbitals that define $z$ are held fixed, and the modes are taken about the displaced energy minimum. Evaluate $d_{mn}^{\rm PW}$.

> **Predict.** At which frequency will the response matrix appear?

**Solution.** Differentiating $\Lambda\xi_n=\omega_n\eta\xi_n$ and projecting on $\xi_m$ gives

$$d_{mn}^{\rm PW}=-\frac{\xi_m\cdot(\partial_R\Lambda)\xi_n}{\Omega}.$$

A displacement $\mathrm dR$ adds $\langle V\rangle\,\mathrm dR$ to $E$ and moves the minimum to $x=-\Lambda^{-1}v\,\mathrm dR$. The second derivatives of $E$ change directly through $V_2$, and through $T$ because the minimum has moved:

$$\xi_m\cdot(\partial_R\Lambda)\xi_n=V_2(\bar\xi_m,\xi_n)-T(\bar\xi_m,\xi_n,\Lambda^{-1}v).$$

Bar all arguments, and use $\Lambda=M(0)$ and the invariance of $\Lambda^{-1}v$ under the bar:

$$d_{mn}^{\rm PW}=-\frac1\Omega\Big[V_2(\bar\xi_n,\xi_m)-v\cdot M(0)^{-1}L\Big].\tag{8}$$

This is (6) with static relaxation. A stable ground state has an invertible $M(0)$, so (8) has no pole at $|\Omega|=\omega_k$. Subtracting it from (7) gives

$$d_{mn}-d_{mn}^{\rm PW}=\sum_k\frac{v_k}{\omega_k}\left(\frac{T_k^-}{\omega_k-\Omega}-\frac{T_k^+}{\omega_k+\Omega}\right).$$

The difference contains all the spurious poles and stays finite as $\Omega\to0$. The two forms therefore share the same $1/\Omega$ singularity where $m$ and $n$ meet.

## Problem 6. Stretched H₂ in a minimal-plus basis

Give each atom a $1s$ orbital and one additional $s$ orbital, all orthonormal, and let $R$ be the bond length. In the gerade and ungerade combinations $g_1,g_2$ and $u_1,u_2$, assume the model

$$h_{g,u}=\begin{pmatrix}0&0\\0&\Delta\end{pmatrix}\mp J\tau,\qquad \tau=\begin{pmatrix}1&1\\1&2\end{pmatrix},\qquad J=J_0e^{-R/\lambda},$$

with the upper sign for $g$ and $0<J<\Delta$. Let $S$ equal $+1$ on one atom and $-1$ on the other, so that it exchanges $g_i$ and $u_i$. Assume the interaction $W\,S\otimes S$ with $W>0$: two electrons on the same atom cost $2W$ more than two on different atoms.

Take as adiabatic functional the Hartree-plus-exchange energy, which is the expectation value of $H$ in $c\otimes c$:

$$E=2c^\dagger hc+Wq^2,\qquad q=c^\dagger Sc .$$

Construct (7) for the two ungerade modes.

**Solution.** Because $\tau$ is positive definite, the lowest eigenvector of $h$ is gerade. It has $q=0$ and thus minimises both terms of $E$. The orbitals are the eigenvectors of $h$,

$$\phi_0=g_1\cos\alpha+g_2\sin\alpha,\qquad \phi_3=-g_1\sin\alpha+g_2\cos\alpha,$$

$$\phi_1=u_1\cos\beta-u_2\sin\beta,\qquad \phi_2=u_1\sin\beta+u_2\cos\beta,$$

with $\tan2\alpha=2J/(\Delta-J)$, $\tan2\beta=2J/(\Delta+J)$ and both angles between $0$ and $\pi/4$. Their energies are

$$\epsilon_{0,3}=\tfrac12\Big[\Delta-3J\mp\sqrt{(\Delta-J)^2+4J^2}\Big],$$

$$\epsilon_{1,2}=\tfrac12\Big[\Delta+3J\mp\sqrt{(\Delta+J)^2+4J^2}\Big].$$

With $\theta=\alpha+\beta$, define two vectors that act on the ungerade components $z_1,z_2$:

$$s=(S_{01},S_{02})=(\cos\theta,\sin\theta),\qquad w=(S_{31},S_{32})=(-\sin\theta,\cos\theta).$$

Through second order,

$$q=\tfrac1{\sqrt2}\,s\cdot(z+z^*)+\tfrac12\big(z_3^*\,w\cdot z+z_3\,w\cdot z^*\big).$$

The one-electron energy is $2\epsilon_0+\sum_a(\epsilon_a-\epsilon_0)|z_a|^2$. Since $z_3$ is absent from the linear part of $q$, the gerade mode has $\omega_g=\epsilon_3-\epsilon_0$, $X_3=1$ and $Y=0$.

In the ungerade block $A=G+Wss^T$ and $B=Wss^T$, where $G=\mathrm{diag}(\epsilon_1-\epsilon_0,\epsilon_2-\epsilon_0)$. Both $A+B$ and $A-B$ are positive definite, so the ground state is stable. The mode equation becomes

$$\big(G^2+2W\,G^{1/2}ss^TG^{1/2}\big)F_k=\omega_k^2F_k,\qquad X_k\pm Y_k=(G/\omega_k)^{\pm1/2}F_k ,$$

with unit vectors $F_k$. Call the lower mode $n$ and the upper mode $m$. Choose the first component of $F_n$ and the second component of $F_m$ positive.

> **Predict.** Which of the three modes survives in the sum in (7)?

The stretch preserves inversion symmetry, so the gerade mode alone survives. Expanding $\langle V\rangle=2c^\dagger h'c$, with $h'_{g,u}=\pm(J/\lambda)\tau$, gives

$$v_g=\sqrt2\,h'_{03},\qquad V_2(\bar\xi_n,\xi_m)=X_n\cdot NX_m+Y_n\cdot NY_m ,$$

where $N_{ab}=h'_{ab}-h'_{00}\delta_{ab}$ for $a,b=1,2$.

The cubic part of $E$ is $2W$ times the product of the linear and quadratic parts of $q$. With $\rho_k=s\cdot(X_k+Y_k)$, its third derivatives are

$$T_g^-=\frac W{\sqrt2}\big(\rho_n\,w\cdot X_m+\rho_m\,w\cdot Y_n\big),$$

$$T_g^+=\frac W{\sqrt2}\big(\rho_n\,w\cdot Y_m+\rho_m\,w\cdot X_n\big).$$

These expressions determine (7). They also determine (8), whose relaxation term is $v_g(T_g^-+T_g^+)/\omega_g$.

## Problem 7. Locating the pole

Take the assumed model parameters $\Delta$ = 10 eV, $W$ = 3 eV, $J_0$ = 8 eV and $\lambda$ = 1 Å; all results below belong to this model. Find a zero $R_*$ of the detuning $D=\omega_g-\Omega$ between 1.8 Å and 2.6 Å. Compare the adiabatic, pseudo-wavefunction and exact couplings there.

**Solution.** The detuning vanishes at $R_*$ = 2.179 Å. There $\omega_n$ = 3.709 eV and $\omega_m$ = 12.982 eV, and their difference equals $\omega_g$ = 9.273 eV.

The factors in the numerator are $v_g$ = 1.38 eV/Å and $T_g^-$ = 1.42 eV, both nonzero. The slope of the detuning is $D'$ = 1.58 eV/Å.

> **Predict.** How does $d_{mn}$ behave as the bond is stretched through $R_*$?

Putting $D\simeq D'(R-R_*)$ in (7) gives a simple pole,

$$d_{mn}\simeq\frac{\kappa}{R-R_*},\qquad \kappa=\frac{v_gT_g^-}{\omega_gD'},$$

with the dimensionless residue $\kappa$ = 0.134. The coupling diverges and changes sign at $R_*$. The full expressions (7) and (8) give:

| $R$ (Å) | $D$ (eV) | $d_{mn}$ (Å⁻¹) | $d_{mn}^{\rm PW}$ (Å⁻¹) |
|---|---|---|---|
| 1.979 | −0.365 | −0.602 | 0.132 |
| 2.169 | −0.0159 | −13.4 | 0.116 |
| 2.179 | 0 | pole | 0.116 |
| 2.189 | 0.0156 | 13.5 | 0.115 |
| 2.379 | 0.272 | 0.707 | 0.0996 |

For the exact theory, use the four ungerade singlets $(g_i\otimes u_j+u_j\otimes g_i)/\sqrt2$. On them $S\otimes S$ acts as the operator $\Pi$ that exchanges $i$ and $j$, so in this block

$$H=h_g\otimes1+1\otimes h_u+W\Pi,\qquad V=\frac J\lambda\,(\tau\otimes1-1\otimes\tau).$$

The eigenvalues of $\tau$ are $(3\pm\sqrt5)/2$, so the norm of $V$ in the block is $\sqrt5\,J/\lambda$. At $R_*$ the smallest gap between the four exact levels is 4.54 eV. By (1), no coupling between two of them exceeds 0.446 Å⁻¹, whichever pair is identified with $m$ and $n$. Diagonalisation gives couplings of magnitude 0.255 Å⁻¹ and 0.00701 Å⁻¹ from the lowest ungerade singlet to the second and third.

At $R_*$ the exact and pseudo-wavefunction couplings are thus finite, while the adiabatic quadratic-response coupling diverges because $M(\omega_m-\omega_n)$ is singular.